# Fano theorem at a density step in an oxide film

## Problem

A model silicon oxide film has a porous region ($x<0$) and a dense region ($x>0$) of the same composition. Their assumed mean densities are $\rho_1$ = 1.2 g/cm³ and $\rho_2$ = 2.2 g/cm³. Treat the film as unbounded and free of electric and magnetic fields.

EUV photons of energy $E_\gamma$ = 92 eV supply an energy fluence $H$ = 30 mJ/cm², taken as uniform in depth. The assumed mass absorption coefficient is $\mu$ = 5.0 × 10⁴ cm²/g. All absorbed energy passes to electrons.

For numbers, use a two-stream model. Each absorbed photon launches one electron along $+x$ or $-x$ with equal probability. The electron keeps the energy $E_\gamma$ until it is absorbed and deposits it there. The assumed cross-sections per mass, equal in both regions, are $\kappa_a$ = 1.0 × 10⁶ cm²/g for absorption and $\kappa_b$ = 1.5 × 10⁶ cm²/g for reversal of direction.

1. Show for general linear transport that uniform exposure gives an electron fluence and a dose per mass independent of the density distribution.
2. Find the blur lengths, electron fluence, dose per mass and deposited energy per volume.
3. A shortcut spreads the released energy with the homogeneous kernel of its region of birth. Find its error at the step.
4. Expose the dense region alone. Over what width does the dose rise from 1/10 to 9/10 of its plateau?

## Solution

### 1. Fano theorem

Let $\psi(\mathbf r,\boldsymbol\Omega,E)$ be the electron fluence per solid angle and energy. Electrons fly straight between collisions and alter neither the medium nor one another:

$$\boldsymbol\Omega\cdot\nabla\psi+\rho\kappa\psi=\rho\,(\mathcal K\psi+s).$$

Here $\kappa(E)>0$ is the total cross-section per mass, the operator $\mathcal K$ gives the scattered and secondary electrons per mass, and $s$ is the generation per mass. Premises: none of the three depends on position or density, and every half-line crosses an infinite mass per area.

Expand in collision orders, $\psi=\sum_n\psi_n$, with the sum taken to converge. The sources are $q_0=s$ and $q_{n+1}=\mathcal K\psi_n$. Integrate backward along a ray, using the mass path $\tau(l)=\int_0^l\rho(\mathbf r-l'\boldsymbol\Omega)\,dl'$. For uniform $q_n$,

$$\psi_n=\int_0^\infty\rho\,q_n\,e^{-\kappa\tau}\,dl=q_n\int_0^\infty e^{-\kappa\tau}\,d\tau=\frac{q_n}{\kappa}.$$

Thus $q_{n+1}$ is uniform too. By induction $\psi$ is uniform and obeys $\kappa\psi=\mathcal K\psi+s$, the equation of the homogeneous medium.

Let $\epsilon(E)$ be the mean incoming minus outgoing electron energy in a collision, deposited locally. Multiply the last equation by $E$ and integrate. The dose per mass $D$ equals the energy released per mass $G$:

$$D=\int\kappa\,\epsilon\,\psi\,dE\,d\Omega=\int E\,s\,dE\,d\Omega\equiv G.$$

### 2. Two-stream model

Now $s$ counts all electrons generated per mass, and $G=E_\gamma s$ may vary with $x$. In the mass coordinate $m=\int_0^x\rho\,dx'$ the density drops out:

$$\pm\frac{d\psi_\pm}{dm}=-(\kappa_a+\kappa_b)\psi_\pm+\kappa_b\psi_\mp+\frac s2 .$$

Add and subtract, with $\Phi=\psi_++\psi_-$ and $J=\psi_+-\psi_-$:

$$\frac{dJ}{dm}=s-\kappa_a\Phi,\qquad \frac{d\Phi}{dm}=-(\kappa_a+2\kappa_b)J .$$

Eliminate $J$ and put $D=E_\gamma\kappa_a\Phi$:

$$D-\Lambda^2\frac{d^2D}{dm^2}=G,\qquad \Lambda=[\kappa_a(\kappa_a+2\kappa_b)]^{-1/2}.$$

The bounded solution is

$$D(m)=\frac1{2\Lambda}\int_{-\infty}^{\infty}e^{-|m-m'|/\Lambda}\,G(m')\,dm' .$$

Define the blur length as the decay length in space, $\lambda_i=\Lambda/\rho_i$. With $\Lambda$ = 5.00 × 10⁻⁷ g/cm², the model gives $\lambda_1$ = 4.17 nm and $\lambda_2$ = 2.27 nm.

For constant values $G_1$ at $x<0$ and $G_2$ at $x>0$, the integral is

$$D(x)=\begin{cases}G_1+\tfrac12(G_2-G_1)\,e^{x/\lambda_1},&x<0,\\[2pt] G_2-\tfrac12(G_2-G_1)\,e^{-x/\lambda_2},&x>0.\end{cases}\tag{1}$$

Uniform exposure has $G_1=G_2=G=\mu H$, so both exponential terms vanish. On both sides:

- $D=G$ = (5.0 × 10⁴ cm²/g)(0.030 J/cm²) = 1500 J/g.
- $s=G/E_\gamma$ = (1500 J/g)/(1.47 × 10⁻¹⁷ J) = 1.02 × 10²⁰ g⁻¹.
- $\Phi=s/\kappa_a$ = 1.02 × 10¹⁴ cm⁻².

The energy per volume, $\rho_iD$, jumps from 11.2 eV/nm³ to 20.6 eV/nm³ at the step.

Each region deposits in the other an energy per area

$$\int_0^\infty \frac G2\,e^{-m/\Lambda}\,dm=\frac{G\Lambda}{2},$$

here 0.375 mJ/cm². The exchange balances because $\rho_1\lambda_1=\rho_2\lambda_2$.

### 3. Error of the shortcut

The shortcut takes the energy per volume to be

$$\tilde w(x)=\int_{-\infty}^{\infty}\rho(x')\,G\,\frac{e^{-|x-x'|/\lambda(x')}}{2\lambda(x')}\,dx' .$$

At $x=0$ each half-line contributes $\rho_iG/2$, so $\tilde w(0)=G(\rho_1+\rho_2)/2$. Divide by the local density to get the dose $\tilde D$:

$$\frac{\tilde D(0^-)}{G}-1=\frac{\rho_2-\rho_1}{2\rho_1},\qquad 1-\frac{\tilde D(0^+)}{G}=\frac{\rho_2-\rho_1}{2\rho_2}.$$

The dose comes out 41.7% too high on the porous side and 22.7% too low on the dense side. The error arises because this kernel keeps its decay length after crossing the step.

### 4. Exposure edge

Set $G_1=0$ and $G_2=G$. Generation per mass is no longer uniform, so the theorem's premise fails. Equation (1) gives $D=G/10$ at $x=-\lambda_1\ln5$ and $D=9G/10$ at $x=\lambda_2\ln5$. The width is

$$W=(\lambda_1+\lambda_2)\ln5 .$$

In the model $W$ = 10.4 nm, against $2\lambda_2\ln5$ = 7.32 nm for a film that is dense throughout. The porous region widens the exposure edge, although under uniform exposure it leaves the dose per mass unchanged.